# Why GaAs(110) Shows Arsenic at Negative and Gallium at Positive Bias

**Question.** A scanning tunnelling microscope images the same patch of GaAs(110) twice. With the sample negative the bright spots belong to arsenic; with the sample positive they belong to gallium. The atoms have not moved. Why does the sign of the voltage choose the species, and when does the rule fail?

**Answer.** The tip does not record the positions of nuclei. It records the density, at its own position in the vacuum, of those electron states that can take part in the current. The sign of the bias decides whether these are filled or empty states of the sample. On this surface the two kinds of state live mainly on different atoms.

## Which states carry the current

Let $V$ be the voltage of the sample relative to the tip. The algebra is in atomic units, so $e=\hbar=m_e=1$ and the electron has charge $-1$. A sample voltage $V$ shifts every sample level by $-V$ relative to the tip.

For $V<0$ the sample levels move up. Filled sample states within $|V|$ of the sample's Fermi level now face empty tip states, and electrons leave the sample. For $V>0$ the sample levels move down, and electrons from the tip enter empty sample states. Measured from the sample's Fermi level, the states that count are therefore

$$-|V|<E<0\quad(V<0),\qquad 0<E<V\quad(V>0).$$

Here $V$ means the part of the voltage that drops across the vacuum. The temperature is taken as zero and the tip has no structure of its own in energy.

Suppose that the tip couples to one atomic orbital and that an electron in this orbital would escape to the tip at the rate $\Gamma$. A sample state with amplitude $c$ on the orbital has its tunnelling matrix element multiplied by $c$, so its rate is $\Gamma|c|^2=\Gamma w$. If the sample refills the state much faster than the tip empties it, the two spins together give

$$I=2\Gamma w .$$

The same result holds for an empty state that the tip fills and the sample drains. What remains is to find the weight $w$ of filled and empty states on each atom.

## Why the lower site is arsenic, and why it is filled

Cutting the crystal leaves one broken bond, a dangling orbital, on each surface Ga and each surface As atom. Arsenic has the larger effective nuclear charge for its valence electrons and binds them more strongly. Unrestricted Hartree–Fock calculations on the free atoms in the def2-SVP basis put the highest occupied $4p$ level at $-5.83$ eV for Ga and $-10.02$ eV for As. These values depend somewhat on the basis set, and they omit electron correlation, relativity and the crystal. They support the order of the levels, not the size of their separation at the surface.

Take the middle between the two dangling-orbital energies as zero. The Ga orbital then lies at $+D$ and the As orbital at $-D$, with $D>0$.

The filling follows from counting. Gallium shares three valence electrons among four bonds, which is $3/4$ per bond; arsenic shares five, which is $5/4$. The two dangling orbitals of a surface cell thus hold $3/4+5/4=2$ electrons. This is enough to fill one state of the pair with both spins and leave the other empty.

## Two coupled sites

Let $h$ be the real coupling between the orbitals, which are taken as orthonormal. In the order (Ga, As),

$$H=\begin{pmatrix}D&h\\h&-D\end{pmatrix}.$$

The condition $\det(H-E)=0$ reads $(D-E)(-D-E)-h^2=0$, or $E^2=D^2+h^2$. The filled state has $E=-\sqrt{D^2+h^2}$ and the empty state $E=+\sqrt{D^2+h^2}$.

The first row of $Hc=Ec$ is $(D-E)c_{\rm Ga}+h\,c_{\rm As}=0$, so

$$\frac{c_{\rm As}}{c_{\rm Ga}}=\frac{E-D}{h}.$$

Square this and use $h^2=E^2-D^2=(E-D)(E+D)$:

$$\frac{|c_{\rm As}|^2}{|c_{\rm Ga}|^2}=\frac{(E-D)^2}{(E-D)(E+D)}=\frac{E-D}{E+D}.$$

With $|c_{\rm Ga}|^2+|c_{\rm As}|^2=1$ the weights are

$$w_{\rm Ga}=\frac12\left(1+\frac DE\right),\qquad w_{\rm As}=\frac12\left(1-\frac DE\right).$$

The sign of $E$ does the work. For the empty state $D/E$ is positive and Ga has the larger weight. For the filled state $D/E$ is negative and As has the larger weight. The larger weight is the same in both cases, because two orthogonal states of two sites must share out each site's total weight of one.

Two limits show what is needed. If $|h|\ll D$, each state sits on one atom and the contrast is complete. If $|h|\gg D$, both weights tend to $1/2$, and the energy difference no longer selects an atom.

The signs of the amplitudes will matter too. For orbitals whose tails are positive, $h<0$. The filled state has $E-D<0$, so its amplitudes have equal signs and it is bonding. The empty state has $E-D>0$, so its amplitudes have opposite signs and it is antibonding.

## From the pair to the surface chain

On the real surface Ga and As alternate along zigzag chains. Let $a$ be the period along the chain, $x$, and let neighbouring atoms be $a/2$ apart in $x$, with hopping $t$ between them. Give each site at $x_j$ the amplitude $c\,e^{ikx_j}$. A Ga atom has an As neighbour on either side, so

$$(E-D)c_{\rm Ga}=t\left(e^{ika/2}+e^{-ika/2}\right)c_{\rm As}=2t\cos(ka/2)\,c_{\rm As}.$$

This is the two-site problem again, with $h(k)=2t\cos(ka/2)$.

The weights do not depend on this particular $h(k)$. Let $S$ be $+1$ on Ga and $-1$ on As, and write $H=DS+T$, where $T$ joins unlike atoms only. Since $T$ changes the species, $ST=-TS$; also $S^2=1$. Hence

$$HS+SH=2DS^2+TS+ST=2D.$$

In a normalized eigenstate of energy $E$ the left side has the expectation value $2E\langle S\rangle$, so $\langle S\rangle=D/E$. Because $w_{\rm Ga}=(1+\langle S\rangle)/2$, the earlier formula returns, now for any pattern of hopping between unlike atoms. Since $|\langle S\rangle|\le1$, it also follows that $|E|\ge D$: there is a gap of at least $2D$.

At the zone edge, $k=\pi/a$, the two neighbours of each atom contribute with opposite phases and $h=0$. The states at the edges of the gap are then pure As (filled) and pure Ga (empty). The mixing is largest at $k=0$.

The mean weight of the favoured atom over a whole band requires the mean of $D/|E|$. With $\theta=ka/2$,

$$\overline{D/|E|}=\frac1\pi\int_{-\pi/2}^{\pi/2}\frac{d\theta}{\sqrt{1+(2t/D)^2\cos^2\theta}}=\frac2\pi K(m),\qquad m=-\left(\frac{2t}{D}\right)^2,$$

where $K(m)=\int_0^{\pi/2}d\theta\,(1-m\sin^2\theta)^{-1/2}$ is the complete elliptic integral. Replacing $\cos$ by $\sin$ is allowed because the integral covers a full period of $\cos^2\theta$. The mean weight is $\bar w=\tfrac12[1+\tfrac2\pi K(m)]$.

## Numbers for the weights

Take $D=1.2$ eV and $t=-0.4$ eV, round values in the rough regime of this surface. At $k=0$, $h=2t=-0.8$ eV and

$$|E|=\sqrt{1.2^2+0.8^2}=1.442\ \text{eV},\qquad w=\tfrac12\left(1+\frac{1.2}{1.442}\right)=0.916.$$

The other atom has weight 0.084, and the ratio is 10.9. Averaged over the band, the favoured weight is 0.955 and the ratio of mean weights is 21.3.

Now apply $V=-2$ V to the $k=0$ pair. The filled level moves from $-1.442$ to $+0.558$ eV relative to the tip's Fermi level, inside the window from 0 to 2 eV. The empty level moves to 3.442 eV, outside it. At $V=+2$ V the roles are exchanged.

For $\Gamma=10^{-6}$ eV, restoring units gives $2e\Gamma/\hbar=0.487$ nA. The formula predicts $0.487\times0.916=0.446$ nA over the favoured atom and $0.487\times0.084=0.041$ nA over the other. A Landauer calculation, which integrates the transmission over the window with a level width of $2\times10^{-3}$ eV from the sample, gives:

| Sample bias | Tip coupled to As | Tip coupled to Ga |
|---|---:|---:|
| $-2$ V | 0.445 nA | 0.041 nA |
| $+2$ V | 0.041 nA | 0.445 nA |

The same $\Gamma$ was used for both atoms, so this table isolates the effect of the weights. A real tip also feels the different heights of the atoms.

## The raised arsenic atom

The surface relaxes so that As stands above Ga by a height $d$. If the atoms' contributions are taken separately, this helps As at both polarities, and at positive bias it works against the rule. Interference changes this picture, as the full image will show.

Let $\phi$ be the barrier height. In the vacuum a state obeys $-\tfrac12\nabla^2\psi+\phi\psi=0$. For $\psi\propto e^{ikx-qz}$ this gives $q^2=2\phi+k^2$, so

$$q=\sqrt{\kappa^2+k^2},\qquad \kappa=\sqrt{2\phi}.$$

For $\phi=4.5$ eV, $\kappa=1.087$ Å$^{-1}$, while $q=1.341$ Å$^{-1}$ at the zone edge. Over 6 Å the density of an edge state therefore falls by an extra factor of about $e^{-2(1.341-1.087)\times6}\approx0.05$. When the atoms' contributions are taken separately, the tip thus sees chiefly states near $k=0$. These are the most mixed ones, so the ratio 10.9 is a safer guide than the band average. Interference, treated below, can weaken this preference for small $k$.

Raising an atom by $d$ multiplies its density at the tip by about $e^{2\kappa d}$. For $d=0.65$ Å this is $e^{1.413}=4.11$. Compare the atoms' separate contributions, each with the tip directly above it:

- at negative bias, As leads by $10.9\times4.11\approx45$;
- at positive bias, Ga leads by $10.9/4.11\approx2.7$.

Gallium survives, with less to spare. In general it wins this comparison if

$$\frac{E+D}{E-D}>e^{2\kappa d},\qquad E=\sqrt{D^2+h^2},\quad h=2t.$$

Since $E-D=h^2/(E+D)$, the left side is $(E+D)^2/h^2$. Taking the square root gives $(E+D)/|h|>e^{\kappa d}$. The logarithm of the left side is $\operatorname{arsinh}(D/|h|)$, so

$$D>|h|\sinh(\kappa d).$$

With $\kappa d=0.706$ the right side is $0.8\times0.767=0.61$ eV, about half the chosen $D$. Equivalently, for fixed $D$ and $h$, the critical lift is $\ln(10.9)/(2\times1.087)=1.10$ Å.

This estimate ignores the sideways spread of the tails and every $k$ except zero. A full image is needed to judge it.

## The image, with interference

For the image, each orbital is given the tail $e^{-\kappa r}/r$, which solves the vacuum equation away from its centre. The signal at tip position $\mathbf r$ is

$$\rho(\mathbf r)=\sum_{n\ \text{in window}}\left|\sum_j c_{nj}\frac{e^{-\kappa|\mathbf r-\mathbf R_j|}}{|\mathbf r-\mathbf R_j|}\right|^2 .$$

This treats the tip as a point-like $s$ orbital. The states come from diagonalizing a ring of 24 cells. Neighbouring chains are uncoupled, so their densities add.

The cubic lattice constant is 5.65 Å, which is also the distance between chains. The chain period is $5.65/\sqrt2=3.995$ Å. With Ga at $(0,0)$ in the surface plane, keeping the bond length at 2.447 Å puts As at $(2.00,1.25)$ Å. The tip centre is 6 Å above the As plane. On a grid with steps of 0.25 Å along the chain and 0.14 Å across it, the brightest points are:

- at $-2$ V, $(2.00,1.13)$ Å, within one grid step of As;
- at $+2$ V, $(0.00,-0.71)$ Å, nearest to Ga but displaced from it, away from the As row.

The displacement comes from interference. The density of two overlapping tails contains the cross term $2c_{\rm Ga}c_{\rm As}\varphi_{\rm Ga}\varphi_{\rm As}$. In the antibonding empty states near $k=0$ it is negative, and it removes more density on the side facing As. If all cross terms between sites are dropped, the positive-bias maximum moves to $y=0.14$ Å, slightly towards As. This removes the terms between like atoms too, so it does not isolate the Ga–As term. A bright spot thus identifies the species without marking the nucleus.

In constant-current operation the tip changes its height to keep $\rho$ fixed. Start 6 Å above the As plane with the tip over Ga, then solve for the height over As that gives the same signal. The height over As minus that over Ga is

$$\Delta z=+0.16\ \text{Å}=+0.016\ \text{nm}\quad(-2\ \text{V}),$$

$$\Delta z=-0.69\ \text{Å}=-0.069\ \text{nm}\quad(+2\ \text{V}).$$

The contrast is larger at positive bias, and for the chosen $t<0$ the lift strengthens it. The $k=0$ states show why. Let $r=1/\sqrt{10.9}=0.303$ be the ratio of minor to major amplitude and $L=e^{\kappa d}=2.03$ the amplitude gain from the lift. A row seen from a sideways distance $y$ at height $z$ is farther away by about $y^2/2z$. Its amplitude thus falls by $g=e^{-\kappa y^2/2z}$, which is 0.87 for $y=1.25$ Å and $z=6$ Å. The amplitude ratios are then

$$\frac{\text{over As}}{\text{over Ga}}\bigg|_{V<0}\approx\frac{L+rg}{Lg+r}=1.11,\qquad
\frac{\text{over Ga}}{\text{over As}}\bigg|_{V>0}\approx\frac{1-rLg}{g-rL}\approx1.84 .$$

Bonding adds amplitude over both atoms and evens them out. Antibonding subtracts, and over As it cancels much of what is there. Raising As enlarges its tail and, at this lift, makes the cancellation more complete; with $L=1$ the second ratio would be only 1.3. As $\Delta z$ is roughly the logarithm of the amplitude ratio divided by $\kappa$, the ratios 1.11 and 1.84 give about $0.1$ and $-0.6$ Å. They have the signs and the rough sizes of the full results, which also include the neighbouring chains and all other $k$.

## What causes the reversal

Two changes to the model separate the causes. First, put As and Ga at the same height, keeping $D$, $t$, the bond length and the tip height above As. The brightest point is still nearest As at $-2$ V and nearest Ga at $+2$ V. The reversal does not need the buckling.

Next, restore the buckling but reduce the site energies to $\pm0.01$ eV. The brightest point is now nearest As at both polarities: near $k=0$ the weights are almost equal, and the higher atom wins. With this buckling the reversal therefore needs a sufficient difference in site energy. On the flat surface a difference as small as $\pm0.01$ eV still puts the brightest point nearest the expected atom, but the preference is weak: at equal site energies a glide reflection exchanges the two rows, and the image can favour neither.

The lift can also defeat the rule at the original $D$. Holding the lateral positions and the tip height above As fixed, and lowering Ga in steps of 0.05 Å, the positive-bias maximum first lies nearest As at a lift of 1.25 Å. Near such a change the maximum can lie well to the side of both atoms, so a bright spot is then a poor guide to the species. The simple estimate was 1.10 Å. It leaves out interference, the sideways spread of the tails and every $k$ except zero; their separate shares in the difference have not been worked out here.

## How far this applies to a real surface

The lattice constant, lift and barrier are rough typical values for GaAs(110). The surface gap of 2.4 eV is a rough choice, and the band width of $1.442-1.200=0.24$ eV is smaller than that of the real surface bands. Real dangling orbitals are also tilted and directional, and bulk states contribute to the current. The species contrast is the part to carry over. The calculated heights belong to the model, and so does the direction in which the Ga spot is displaced, which reverses if $t$ changes sign. The larger contrast at positive bias also depends on $t<0$: for $t>0$ the $k=0$ estimate of the amplitude ratio there drops from 1.84 to about 1.03.

Hopping between like atoms breaks the weight formula. Suppose it has strength 0.1 eV and opposite signs on the two species, so that $D$ becomes $D-2(0.1\ \text{eV})\cos ka$, which is smallest at $k=0$. The mean favoured weight then falls from 0.955 to 0.949. At $k=0$ itself $D$ becomes 1.0 eV, and the weight ratio $(E+D)^2/h^2$ falls from 10.9 to 8.1.

The bias also tilts the barrier. For the states at $\pm1.442$ eV its mean height is $4.5+1.442-1=4.94$ eV at $-2$ V and $4.5-1.442+1=4.06$ eV at $+2$ V. If these mean heights are used for $\kappa$, the height advantage of As becomes 4.40 and 3.83 instead of 4.11. This understates the effect, since the lift acts at the sample side, where the barrier differs more from 4.5 eV. For a linear barrier across a 6 Å gap, integrating the decay constant over the first 0.65 Å gives about 5.0 and 3.3. At 300 K the thermal energy is 0.026 eV, small beside $D$.

The assumption most easily broken is that the whole applied voltage drops in the vacuum. In n-type material a positive sample bias can deplete the surface and bend the bands upwards by an energy $b$. Let $V$ now stand for the whole applied voltage, so that $V-b$ is the part left across the vacuum. For a planar tip at distance $s$, the vacuum field is $F=(V-b)/s$. A depleted layer of donor density $N$ and thickness $\ell$ must supply the charge that ends this field, so $F=4\pi N\ell$. With permittivity $\epsilon$ the layer bends the bands by $b=2\pi N\ell^2/\epsilon$. Eliminating $\ell$ gives

$$b=\frac{F^2}{8\pi N\epsilon}=\frac{(V-b)^2}{8\pi N\epsilon s^2}.$$

For $N=10^{19}$ cm$^{-3}$, $\epsilon=13$, $s=6$ Å and 2 V applied, $b=0.82$ eV. Only 1.18 V is left across the vacuum. With the Fermi level at mid-gap, this is just short of the empty band at 1.2 eV. Reaching the top of that band would take 2.67 V.

This estimate neglects any difference in work function and keeps the Fermi level at mid-gap, so it illustrates the bending and does not predict the threshold of a real sample. It also leaves out holes: half the bulk gap of GaAs is about 0.71 eV, so a bending of 0.82 eV would lift the valence band above the Fermi level, and holes collecting at the surface could then limit the bending. At this doping the Fermi level of n-type GaAs lies in the conduction band, about 0.93 eV above mid-gap. The same planar formula then reaches the bottom of the empty band at about 0.3 V if tip and sample have equal work functions, or at about 1.1 V if the tip's work function is larger by 0.9 eV. In both cases 2 V is enough for the whole band. A sharp tip also bends the bands less than a plane does. The sign rule for filled and empty states is unaffected, but the voltage at which the Ga-like band appears can shift by a large fraction of a volt or more. Below that voltage any current must come from states outside this model, and the model does not say which atom they would show. The same caution applies at small negative bias in heavily doped n-type material, where the bottom of the conduction band is filled and can supply current.
